# Reaction enthalpy of titania with gaseous hydrogen fluoride in thermal etching

## Question

Hot titania can be removed by gaseous hydrogen fluoride, with gaseous titanium tetrafluoride and water vapour as products. This question asks what formation enthalpies say about the reaction, and what they leave open.

The standard state of a gas is the ideal gas of single molecules at $p^\circ=1$ bar. The solid is rutile. Molar quantities refer to one mole of TiO$_2$ consumed. The coefficient $\nu_i$ is negative for reactants and positive for products. Pressures inside logarithms and equilibrium constants are in bar, divided by $p^\circ$. Use $R=8.314$ J/(mol K) and 1 bar = 750 Torr.

Data at 298.15 K are given below. The formation enthalpies are tabulated values rounded to 1 kJ/mol, and the half-widths are assumed allowances for rounding and table error. The gas entropies were calculated for rigid, harmonic molecules with rough molecular constants. The entropy of the solid is a rough input.

| Species | $\Delta_fH^\circ$ (kJ/mol) | Half-width (kJ/mol) | $S^\circ$ (J/(mol K)) |
|---|---|---|---|
| TiO$_2$(s) | −944 | 1.0 | 50 |
| HF(g) | −273 | 1.0 | 173.6 |
| TiF$_4$(g) | −1551 | 5.0 | 308.4 |
| H$_2$O(g) | −242 | 0.5 | 188.7 |

## Part (a)

**Balance the reaction, justify the use of formation enthalpies, and calculate the standard reaction enthalpy at 298.15 K.**

*Answer.* Write $a\,\mathrm{TiO_2}+b\,\mathrm{HF}\to c\,\mathrm{TiF_4}+d\,\mathrm{H_2O}$. Conservation of Ti, O and F gives

$$a=c,\qquad 2a=d,\qquad b=4c .$$

With $a=1$ this means $c=1$, $d=2$, $b=4$. Hydrogen requires $b=2d$, which is satisfied. The reaction is therefore

$$\mathrm{TiO_2(s)+4\,HF(g)\to TiF_4(g)+2\,H_2O(g)},$$

unique up to a common factor.

Let $h_e$ be the enthalpy per mole of atoms of element $e$ in its reference form, and let $n_{ei}$ be the number of atoms of $e$ in species $i$. By the definition of a formation enthalpy,

$$H_i^\circ=\sum_e n_{ei}h_e+\Delta_fH_i^\circ .$$

Multiply by $\nu_i$ and sum over species:

$$\Delta H^\circ=\sum_e h_e\Big(\sum_i\nu_i n_{ei}\Big)+\sum_i\nu_i\Delta_fH_i^\circ .$$

Each bracket vanishes because the reaction conserves atoms. The unknown enthalpies of the elements drop out, leaving

$$\Delta H^\circ=\sum_i\nu_i\,\Delta_fH_i^\circ .$$

The products contribute $-1551+2(-242)=-2035$ kJ/mol, and the reactants $-944+4(-273)=-2036$ kJ/mol. Hence

$$\Delta H^\circ=-2035-(-2036)=+1\ \text{kJ/mol},$$

or $+0.010$ eV per formula unit. Two sums of about 2000 kJ/mol cancel almost completely.

## Part (b)

**How uncertain is this result? State a sense in which the reaction is nearly thermoneutral that survives the uncertainty.**

*Answer.* If each formation enthalpy is wrong by $\epsilon_i$, with $|\epsilon_i|\le\delta_i$, the triangle inequality gives

$$\Big|\sum_i\nu_i\epsilon_i\Big|\le\sum_i|\nu_i|\,\delta_i=1+4(1)+5+2(0.5)=11\ \text{kJ/mol}.$$

The bound is reached when every $\epsilon_i$ has its largest size and the sign of $\nu_i$, or when every one has the opposite sign. The allowed interval is thus $-10$ to $+12$ kJ/mol. It contains zero, so these data do not decide whether the reaction absorbs or releases heat. TiF$_4$ and the fourfold weight of HF supply 9 of the 11 kJ/mol.

The largest allowed magnitude, 12 kJ/mol, is 0.59% of the reactant sum of 2036 kJ/mol. This percentage is a weak measure, because the sum of formation enthalpies depends on the chosen reference forms of the elements: with free atoms as reference it would be about 0.3%, and even a reaction enthalpy of 100 kJ/mol in magnitude, far from thermoneutral, would be only 4.9% of 2036 kJ/mol. A measure free of this choice is the enthalpy of a physical step: subliming one mole of TiF$_4$ takes roughly 100 kJ/mol, and 12 kJ/mol is small against that. In this sense the reaction is nearly thermoneutral whatever the errors within the stated half-widths. A second measure is thermal energy. The central value per HF molecule is 0.25 kJ/mol, against $RT=2.48$ kJ/mol. At the end of the interval it would be 3 kJ/mol per HF, slightly above $RT$, so this second comparison holds for the central value but not for the whole interval.

## Part (c)

**Subliming TiF$_4$ costs roughly 100 kJ/mol and vaporizing water roughly 44 kJ/mol. Find the reaction enthalpy if TiF$_4$ is formed as a solid, and separately if water is formed as a liquid. What does this say about the cancellation?**

*Answer.* A condensed product lies below its vapour by the enthalpy of sublimation or vaporization. With solid TiF$_4$ and water vapour,

$$\Delta H^\circ=1-100=-99\ \text{kJ/mol}.$$

With gaseous TiF$_4$ and liquid water,

$$\Delta H^\circ=1-2(44)=-87\ \text{kJ/mol}.$$

Both reactions are clearly exothermic, even after allowing for the 11 kJ/mol of part (b). The etching reaction can be divided into two steps: conversion of the oxide to solid fluoride, which releases about 100 kJ/mol, and sublimation of the fluoride, which takes up about as much. The near-zero total belongs to the all-gas products. It does not mean that exchanging oxygen for fluorine is energetically indifferent in the solid.

## Part (d)

**Calculate $\Delta S^\circ$, $\Delta G^\circ$ and the equilibrium constant at 298.15 K. The translational entropy of the gases contributes −126.1 J/(mol K) to $\Delta S^\circ$. Identify the other contributions.**

*Answer.* From the table,

$$\Delta S^\circ=308.4+2(188.7)-50-4(173.6)=-58.6\ \text{J/(mol K)}.$$

For the translational part, consider $N$ molecules of mass $m$ in a volume $V$, with one-particle partition function $q=V(2\pi mk_BT/h^2)^{3/2}$. Using $Q=q^N/N!$ and Stirling's formula, the free energy is $A=-Nk_BT[\ln(q/N)+1]$. The energy is $U=\tfrac32Nk_BT$. Then $S=(U-A)/T$, together with $V/N=k_BT/p^\circ$, gives per mole

$$S_{\rm tr}=R\left\{\ln\left[\left(\frac{2\pi mk_BT}{h^2}\right)^{3/2}\frac{k_BT}{p^\circ}\right]+\frac52\right\}.$$

Four gas molecules become three, and the sum of $\nu_iS_{{\rm tr},i}$ is the stated −126.1 J/(mol K). Loss of the solid contributes −50. Rotation and vibration of the gas molecules must supply the rest:

$$-58.6+126.1+50=+117.5\ \text{J/(mol K)}.$$

This gain offsets much of the loss, but not all of it.

The Gibbs energy is

$$\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ=1.0+298.15(0.0586)=+18.5\ \text{kJ/mol}.$$

To connect it with equilibrium, use $\mu_i=\mu_i^\circ+RT\ln p_i$ for each gas and $\mu=\mu^\circ$ for the pure solid, whose small pressure dependence is neglected. Summing $\nu_i\mu_i$ gives

$$\Delta G=\Delta G^\circ+RT\ln Q,\qquad Q=\frac{p_{\rm TiF_4}\,p_{\rm H_2O}^2}{p_{\rm HF}^4}.$$

At equilibrium $\Delta G=0$ and $Q=K$, so $K=e^{-\Delta G^\circ/RT}=5.8\times10^{-4}$. Thermoneutral therefore does not mean balanced. If $\Delta H^\circ$ were zero, $K$ would be $e^{\Delta S^\circ/R}=e^{-7.05}\approx9\times10^{-4}$, so for the central enthalpy the small value of $K$ is mainly an entropy effect. Over the enthalpy interval of part (b), $K$ runs from about $7\times10^{-6}$ to $5\times10^{-2}$. The digits of $K$ also depend on the rough molecular constants: a 10% change in the bending frequencies of TiF$_4$ moves $\Delta S^\circ$ by about 4 J/(mol K) and $K$ by a factor of about 1.6, at 298.15 K and at 523 K alike.

## Part (e)

**With the same gas model and a Debye heat capacity for the solid (rough Debye temperature 780 K), the reaction enthalpy at 523 K is −3.2 kJ/mol. Find the mean reaction heat capacity, estimate $\Delta S^\circ$ at 523 K, and explain how $K$ changes with temperature.**

*Answer.* At constant pressure $dH_i^\circ/dT=C_{p,i}$, so

$$\Delta H^\circ(T)=\Delta H^\circ(T_0)+\int_{T_0}^{T}\Delta C_p\,dT' .$$

The mean value over the interval is

$$\overline{\Delta C_p}=\frac{-3.2-1.0}{523-298.15}\ \text{kJ/(mol K)}\approx-19\ \text{J/(mol K)}.$$

Since $dS_i^\circ/dT=C_{p,i}/T$, treating $\Delta C_p$ as constant gives

$$\Delta S^\circ(523)\approx-58.6-19\ln\frac{523}{298.15}\approx-69\ \text{J/(mol K)}.$$

The full integration gives −69.2 J/(mol K). Therefore

$$\Delta G^\circ(523)=-3.2+523(0.0692)=+33.0\ \text{kJ/mol},\qquad K=5.1\times10^{-4}.$$

The Gibbs energy has nearly doubled, yet $K$ has hardly moved. To see why, differentiate $\ln K=-\Delta H^\circ/(RT)+\Delta S^\circ/R$:

$$\frac{d\ln K}{dT}=\frac{\Delta H^\circ}{RT^2}-\frac{\Delta C_p}{RT}+\frac{\Delta C_p}{RT}=\frac{\Delta H^\circ}{RT^2}.$$

The heat-capacity terms cancel. The temperature dependence of $K$ is set by $\Delta H^\circ$, whose central value is small throughout this interval. The calculated ratio $K(523)/K(298.15)$ is 0.87.

This ratio inherits the error of part (b). A constant shift $\delta$ in the enthalpy changes its logarithm by

$$\frac{\delta}{R}\left(\frac1{298.15}-\frac1{523}\right).$$

For $\delta=11$ kJ/mol this is a factor of 6.7 either way, so the ratio may lie anywhere between about 0.13 and 5.9. Whether heating raises or lowers $K$ is undecided. The contrast with solid TiF$_4$ as product remains large: holding $\Delta H^\circ=-99$ kJ/mol constant, the same integration gives a ratio of $3.5\times10^{-8}$.

## Part (f)

**A closed vessel at 523 K contains excess rutile and initially HF at 0.10 Torr. Find the equilibrium pressure of TiF$_4$, and its dependence on the starting pressure $p_0$.**

*Answer.* Let $x$ be the TiF$_4$ pressure. At fixed volume and temperature, stoichiometry gives $p_{\rm H_2O}=2x$ and $p_{\rm HF}=p_0-4x$. Hence

$$K=\frac{x(2x)^2}{(p_0-4x)^4}=\frac{4x^3}{(p_0-4x)^4}.$$

The right side rises steadily from zero to infinity for $0<x<p_0/4$, so there is one solution. If little HF is consumed, replace $p_0-4x$ by $p_0$:

$$x_0=\left(\frac{Kp_0^4}{4}\right)^{1/3}.$$

Here $p_0=0.10/750=1.33\times10^{-4}$ bar, and

$$x_0=\left(\frac{5.07\times10^{-4}\,(1.33\times10^{-4})^4}{4}\right)^{1/3}\approx3.4\times10^{-7}\ \text{bar},$$

which is $2.57\times10^{-4}$ Torr. The full equation gives $2.53\times10^{-4}$ Torr. The consumed fraction of HF, $c=4x/p_0$, is 1.0%, which justifies the approximation.

For the pressure dependence, take the logarithm of the full equation and differentiate at constant $K$:

$$3\,\frac{dx}{x}=\frac{4(dp_0-4\,dx)}{p_0-4x}.$$

Multiply by $p_0-4x$ and collect the terms in $dx$:

$$\left[\frac{3(p_0-4x)}{x}+16\right]dx=4\,dp_0 .$$

The bracket equals $(3p_0+4x)/x$, so

$$\frac{d\ln x}{d\ln p_0}=\frac{4p_0}{3p_0+4x}=\frac{4/3}{1+c/3}.$$

For small conversion the exponent is $4/3$; when nearly all HF is consumed it tends to 1. Between 0.1 and 1 Torr the calculated average is 1.327, just below $4/3$, as the formula requires for a consumption of one to two percent.

The enthalpy bound of 11 kJ/mol changes $K$ at 523 K by up to a factor $e^{11/4.35}\approx13$, and $x$ by the cube root of this, about 2.3. Errors in the rough entropies come in addition. The pressure is therefore an estimate of order $10^{-4}$ Torr.

## Part (g)

**Now HF is held at 0.10 Torr, while flow keeps TiF$_4$ at $1.0\times10^{-5}$ Torr and water at $2.0\times10^{-5}$ Torr. Is etching favourable at 523 K? TiF$_4$ has a sublimation pressure of 1 bar at roughly 560 K. Does it leave as a gas at 523 K, and would it at 298.15 K?**

*Answer.* The sign to examine is that of $\Delta G=RT\ln(Q/K)$, not of $\Delta G^\circ$. With $p_{\rm TiF_4}=y$, $p_{\rm H_2O}=2y$ and $p_{\rm HF}=p_0$, we have $Q=4y^3/p_0^4$. By the definition of $x_0$, $K=4x_0^3/p_0^4$. Thus

$$\Delta G=3RT\ln\frac{y}{x_0}=3(4.35)\ln\frac{1.0\times10^{-5}}{2.57\times10^{-4}}\approx-42\ \text{kJ/mol}.$$

Etching is favourable, and an enthalpy error of 11 kJ/mol does not change the sign. Removing the products overcomes the positive standard Gibbs energy. It does require an ample supply of HF: if each portion of gas leaves at the equilibrium composition of part (f), about $4/0.010=400$ HF molecules are supplied for each TiO$_2$ removed. Incomplete equilibration raises this number; the flow composition stated here corresponds to about $10^4$ HF molecules per TiO$_2$.

For the sublimation pressure $p_s$, equality of the chemical potentials of solid and vapour gives $d\ln p_s/dT=\Delta H_{\rm sub}/(RT^2)$. With constant $\Delta H_{\rm sub}$ and $p_s=1$ bar at $T_s=560$ K,

$$p_s=\exp\left[-\frac{\Delta H_{\rm sub}}{R}\left(\frac1T-\frac1{T_s}\right)\right]\ \text{bar}.$$

For 100 kJ/mol this yields 164 Torr at 523 K, far above the equilibrium pressure of $2.5\times10^{-4}$ Torr. No bulk solid TiF$_4$ is then stable, and among the phases considered here the product leaves as gas.

At 298.15 K the formula gives $4.8\times10^{-6}$ Torr. A closed vessel with 0.10 Torr of HF would reach $2.6\times10^{-4}$ Torr of TiF$_4$ if solid fluoride were excluded. This is about 50 times the sublimation pressure, so in the closed vessel solid TiF$_4$ would form; the factor falls to about 20 for a sublimation enthalpy of 95 kJ/mol, or to about 12 if the reaction enthalpy is 11 kJ/mol higher. For the stated flow the answer is undecided: $1.0\times10^{-5}$ Torr is only twice the extrapolated sublimation pressure, and a sublimation enthalpy of 95 kJ/mol would raise that pressure to $1.2\times10^{-5}$ Torr. In this model, heating from 298.15 to 523 K leaves the gas-phase equilibrium constant nearly unchanged but makes the fluoride volatile. Solid oxyfluorides such as TiOF$_2$, hydrates and adsorbed layers are not included, so the solid that actually forms at room temperature may differ. The omission also limits the result at 523 K: under the stated flow, TiOF$_2$ would form from rutile if its Gibbs energy lay about 15 kJ/mol below the mean of rutile and solid TiF$_4$, and the data used here cannot exclude this.

## Part (h)

**Assess two departures from the assumptions: association of HF, and an amorphous film. Does a favourable reaction Gibbs energy make the process atomic layer etching?**

*Answer.* HF molecules bind to one another through hydrogen bonds. Suppose, as a rough illustration, that at 298.15 K and 1 bar half of the HF units are in hexamers bound by 170 kJ/mol of hexamer. Freeing these units for the reaction costs

$$4\times0.5\times\frac{170}{6}\approx57\ \text{kJ/mol}.$$

The reaction of the real gas would then be clearly endothermic. The near-zero result belongs to the ideal gas of single molecules, which is the standard state defined at the start.

At 523 K and 0.10 Torr this correction disappears. For a dimer binding enthalpy of 20 kJ/mol and an association entropy of −100 J/(mol K), the ratio of HF units in dimers to those in monomers is

$$2p_{\rm HF}\exp\left(\frac{20\,000}{RT}-\frac{100}{R}\right)\approx1.6\times10^{-7}.$$

The corresponding hexamer ratio, extrapolated with constant binding enthalpy from the assumed state at 298.15 K, is of order $10^{-32}$.

The film matters more. A deposited film need not be rutile; it may be amorphous. Suppose its enthalpy lies 30 kJ/mol above rutile, a rough value. The reactant is raised and the products are unchanged, so $\Delta H^\circ=1-30=-29$ kJ/mol at 298.15 K. Thermoneutrality is lost. If the entropy of the solid is held fixed, $K$ at 523 K rises by $e^{30/4.35}\approx1000$. The small-conversion formula then raises the TiF$_4$ pressure tenfold; including the consumption of HF, the rise is about ninefold.

None of this makes the process self-limiting. Removal can continue as long as oxide remains and $\Delta G$ stays negative; the sign of $\Delta G$ gives neither a rate nor a thickness at which removal stops. Atomic layer etching needs a separate limit on the amount removed per cycle. One way is to oxidize a thin surface layer of titanium nitride and then remove that oxide with HF, provided that HF does not attack the nitride appreciably and that the oxidation itself saturates. This calculation contains no kinetics and cannot tell whether those conditions are met.

The numerical output below lists the main calculated values and most of the rough inputs; the molecular constants are in the program.

## Calculated quantities

```
TiO2: nu -1, dHf -944 +/- 1.0 kJ/mol
HF: nu -4, dHf -273 +/- 1.0 kJ/mol
TiF4: nu +1, dHf -1551 +/- 5.0 kJ/mol
H2O: nu +2, dHf -242 +/- 0.5 kJ/mol
Reactant formation sum: -2036 kJ/mol
Product formation sum: -2035 kJ/mol
Reaction enthalpy 298.15 K: +1.0 kJ/mol
Same per formula unit: +0.010 eV
Data error bound: 11.0 kJ/mol = 0.114 eV
Enthalpy range: -10.0 to 12.0 kJ/mol
Enthalpy per HF: 0.25 kJ/mol
RT at 298.15 K: 2.48 kJ/mol
Enthalpy plus bound / reactant sum: 0.59 %
TiF4 sublimation enthalpy, rough: 100 kJ/mol
Enthalpy with solid TiF4: -99 kJ/mol
Water vaporization, rough: 44 kJ/mol
Enthalpy with liquid water: -87 kJ/mol
Solid entropy 298.15 K, rough input: 50 J/(mol K)
Solid Debye temperature, rough input: 780 K
HF entropy 298.15 K: 173.6 J/(mol K)
H2O entropy 298.15 K: 188.7 J/(mol K)
TiF4 entropy 298.15 K: 308.4 J/(mol K)
Translational part of dS, 298.15 K: -126.1 J/(mol K)
T = 298.15 K: dH +1.0 kJ/mol, dS -58.6 J/(mol K)
  dG +18.5 kJ/mol, K 5.82e-04
T = 523.00 K: dH -3.2 kJ/mol, dS -69.2 J/(mol K)
  dG +33.0 kJ/mol, K 5.07e-04
K(523 K)/K(298.15 K): 0.87
Error factor on that ratio: 6.7
K ratio if TiF4 stayed solid, constant dH: 3.5e-08
HF starting pressure: 0.10 Torr
Equilibrium TiF4, 523 K: 2.53e-04 Torr
Small-conversion formula: 2.57e-04 Torr
HF consumed at equilibrium: 1.01 %
Pressure exponent, 0.1 to 1 Torr: 1.327
Purged TiF4 pressure: 1.0e-05 Torr
Purged H2O pressure: 2.0e-05 Torr
Reaction Gibbs energy when purged: -42.3 kJ/mol
Sublimation at 1 bar, rough input: 560 K
TiF4 vapour pressure 523 K: 164 Torr
TiF4 vapour pressure 298.15 K: 4.8e-06 Torr
Gas-only equilibrium TiF4, 298.15 K: 2.6e-04 Torr
Amorphous excess enthalpy, rough: 30 kJ/mol
Enthalpy for amorphous film: -29 kJ/mol
Hexamer binding, rough: 170 kJ/mol hexamer
HF units in hexamers, assumed at 1 bar: 50 %
Association shift at 298.15 K: +57 kJ/mol
Dimer inputs: 20 kJ/mol, -100 J/(mol K)
HF in dimers / monomers, process: 1.6e-07
HF in hexamers / monomers, process: 1.4e-32
```
